# Counting bond electrons at the Ge/GaAs (001) interface

## Question

I am setting up Ge/GaAs (001) superlattices to calculate band offsets. I was told that the abrupt interface "carries half an electron per surface cell", and that I should mix one atomic layer half and half to get rid of it. I can't turn this into a derivation I trust.

- Every atom has four neighbours and my cell is neutral, so where is the half electron?
- At the Ge-As junction I find too many electrons, yet I am told that this interface is positively charged. Which sign is right?
- Ga-As bonds are polar. Doesn't the answer depend on how much charge sits on As?
- Does one half-mixed layer really cure the problem, and is the band offset then unique?

## Answer

### The count

Take an ideal, lattice-matched, unreconstructed crystal in which every atom keeps four bonds. Along [001] the atomic planes are $d=a/4$ apart, where $a$ is the cubic lattice constant. The 1×1 surface cell has area $A=a^2/2$ and holds one atom per plane. Each atom has two bonds to the plane above and two to the plane below, so two bonds per cell cross each gap between planes.

Let $Z$ be the number of valence electrons: 3 for Ga, 4 for Ge, 5 for As. Let each atom give $Z/4$ electrons to each of its bonds. A filled bond holds two electrons, so the surplus in a bond between atoms $i$ and $j$ is

$$
s_{ij}=\frac{Z_i+Z_j}{4}-2 .
$$

The four kinds of bond give

$$
s_{\rm GeGe}=\tfrac{8}{4}-2=0,\qquad s_{\rm GaAs}=\tfrac{8}{4}-2=0,
$$

$$
s_{\rm GeAs}=\tfrac{9}{4}-2=+\tfrac14,\qquad s_{\rm GeGa}=\tfrac{7}{4}-2=-\tfrac14 .
$$

Both bulk crystals balance, so a surplus can arise only in the bonds that cross the junction. There are two of these per cell:

$$
N_{\rm Ge|As}=2\times\tfrac14=+\tfrac12,\qquad
N_{\rm Ge|Ga}=2\times\left(-\tfrac14\right)=-\tfrac12 .
$$

That is the half electron: a mismatch between the electrons supplied and the places available in the bonds.

The orientation matters. On (110), each plane of GaAs holds one Ga and one As per cell, and each of them has one bond to the next plane. An abrupt junction then has one Ge-As and one Ge-Ga bond per cell, and the sum is $\tfrac14-\tfrac14=0$.

### Surplus and charge

Your cell is neutral and the surplus is real; the two statements concern different fillings. The ion cores in a region have total charge $+e\sum Z$, where $e>0$. If the region is neutral, it contains $\sum Z$ electrons. If instead its $N_b$ bonds hold two electrons each and nothing else is occupied, its charge is

$$
Q=e\left(\sum Z-2N_b\right)=e\times(\text{surplus}).
$$

So the neutral Ge-As interface has half an electron too many for its bonds. This electron must occupy states above the bonding bands. If it leaves, the interface is left with $+e/2$. In the same way, the neutral Ge-Ga interface has half a hole per cell, and filling that hole from elsewhere gives it $-e/2$.

"The interface carries half an electron" is therefore loose wording. The neutral interface carries no net charge. The fixed charge $\pm e/2$ belongs to the insulating filling, in which exactly the bonding states are occupied.

### Why the polarity of Ga-As drops out

First share every bond equally. Each atom then owns four electrons and has charge $Z-4$ in units of $e$. Starting from Ge, the planes at a Ge-As junction carry

$$
0,\;0\;|\;+1,\;-1,\;+1,\;-1,\dots
$$

This sum does not settle: it alternates between 1 and 0. What matters far from the junction is the charge averaged over one bulk period, $2d$. Such an average smears each plane uniformly over a width $2d$. If the sum is cut at the position of a plane, that plane lies half inside and counts with weight $\tfrac12$. Cutting at the first Ga plane gives $1-\tfrac12=\tfrac12$, which agrees with the bond count.

Now make the bonds polar. Let each Ga atom lose $t$ further electrons to its four As neighbours, $t/4$ through each bond. In the bulk, Ga has charge $-1+t$ and As has $+1-t$. The first As plane is different, because it has only two Ga neighbours. It gains only $t/2$ electrons and has charge $1-t/2$. Any shift of charge along the Ge-As bonds adds equal and opposite amounts to two planes that are both counted in full, so it cancels. With the cut at the first Ga plane,

$$
\frac{Q}{e}=\left(1-\frac t2\right)+\frac12(-1+t)
=1-\frac t2-\frac12+\frac t2=\frac12 .
$$

With the cut one plane further on,

$$
\frac{Q}{e}=\left(1-\frac t2\right)+(-1+t)+\frac12(1-t)
=\frac t2+\frac12-\frac t2=\frac12 .
$$

The plane charges depend on $t$, but the interface charge does not. Behind this lies a symmetry: the four bonds of an atom point in directions that sum to zero, so polar bonds give bulk zincblende no polarization along [001] that could end at the interface and add charge there.

This argument used transfer between neighbours. A tight-binding calculation tests it with full band states. It uses one $s$ and three $p$ orbitals per atom, nearest-neighbour hopping, and a periodic cell of 40 planes with one Ge-As and one Ge-Ga interface. The parameters are round model values, and the potential is not self-consistent, so the model tests the count and predicts no offset. With only the bonding bands filled:

- For an on-site shift of 0.5 eV per unit of valence, a bulk Ga plane has charge $-0.561e$ per cell, and the interfaces have $+0.5000e$ and $-0.5000e$.
- For a shift of 1.0 eV, the Ga plane has $-0.140e$, and the interfaces again have $+0.5000e$ and $-0.5000e$.

In the notation above, $t$ changes from $1-0.561=0.439$ to $1-0.140=0.860$, while the interface charges stay the same to the digits shown. The smallest sampled gap was 2.65 eV in the first case and 2.50 eV in the second. These model gaps are several times the gap of real Ge (about 0.7 eV, and close to zero in semilocal density-functional calculations). An open gap is a condition of the argument: if interface states close it, "fill the bonding bands" no longer defines a filling.

A second test needs no division into regions. Put Ge-As junctions at both ends of the GaAs. The periodic cell, which covers two 1×1 cells, then has 322 valence electrons and 160 states below the gap. The electrons left over per 1×1 cell are

$$
\frac{322-2\times160}{2}=1,
$$

which is one half for each of the two equivalent interfaces.

### What one mixed plane does

Let one plane contain a fraction $x$ of As and $1-x$ of Ge, in the stack

$$
\text{Ge}\;|\;\text{As}_x\text{Ge}_{1-x}\;|\;\text{Ga}\;|\;\text{As}\;|\dots
$$

Its mean valence is $5x+4(1-x)=4+x$. The two bonds per cell on its Ge side have a mean surplus

$$
2\left[\frac{4+(4+x)}{4}-2\right]=\frac x2 ,
$$

and the two on its Ga side have

$$
2\left[\frac{(4+x)+3}{4}-2\right]=\frac{x-1}{2}.
$$

Adding them gives

$$
\frac{Q}{e}=\frac x2+\frac{x-1}{2}=x-\frac12 .
$$

At $x=1$ this is the abrupt Ge-As junction, $+\tfrac12$. At $x=0$ the plane is pure Ge and the junction is Ge-Ga, $-\tfrac12$. The function is linear, so for this stack the charge vanishes at $x=\tfrac12$ and nowhere else.

The atomic picture is simple. In two adjacent cells the mixed plane has one As and one Ge. The As has two bonds to Ge, with a surplus of $2\times\tfrac14=\tfrac12$. The Ge has two bonds to Ga, with a deficit of $\tfrac12$. The surplus of the first pair fills the second pair.

The other choice is to mix Ga into the plane next to As:

$$
\text{Ge}\;|\;\text{Ga}_y\text{Ge}_{1-y}\;|\;\text{As}\;|\;\text{Ga}\;|\dots
$$

The mean valence is now $4-y$, and the two sides contribute $-y/2$ and $(1-y)/2$. Hence $Q/e=\tfrac12-y$, which is zero at $y=\tfrac12$.

The tight-binding calculation gives zero to four decimals for both half-mixed planes, with real Ge, As and Ga atoms in an ordered pattern. Away from the special points, a plane of virtual atoms with the mean valence of $x=\tfrac14$ gives $-0.2500e$, as the linear law requires.

The mixing must be fine-grained. A wide patch of pure As in the mixed plane is locally an $x=1$ interface with $+e/2$ per cell, and a wide patch of pure Ge is an $x=0$ interface with $-e/2$. The average is still zero, but the potential varies from patch to patch.

### What happens if you keep the abrupt interfaces

Suppose your superlattice has equal thicknesses $L$ of Ge and GaAs, one interface of each kind, and only the bonding states filled. The interfaces then carry $\pm\sigma$ with $\sigma=e/(2A)$. Use one dielectric constant $\varepsilon$ for both materials. Gauss's law at the positive interface and periodicity of the potential give

$$
\varepsilon_0\varepsilon\,(E_{\rm GaAs}-E_{\rm Ge})=\sigma,\qquad
E_{\rm GaAs}L+E_{\rm Ge}L=0 .
$$

The second equation gives $E_{\rm Ge}=-E_{\rm GaAs}$. Inserted in the first, it yields

$$
E_{\rm GaAs}=\frac{\sigma}{2\varepsilon_0\varepsilon}.
$$

For round values $a=5.65$ Å and $\varepsilon=15$, the cell area is $5.65^2/2=15.96$ Å$^2$ and $\sigma=0.502$ C/m$^2$, or $3.13\times10^{14}$ elementary charges per cm$^2$. The field is 0.189 V/Å. A potential drop of 1 V, taken as a round scale for a gap, builds up over

$$
\frac{1\ \text{V}}{0.189\ \text{V/Å}}\approx5.3\ \text{Å},
$$

or about four plane spacings. A continuum field is a rough notion at that distance, but the conclusion is safe for layers much thicker than this. The valence edge at the negative Ge-Ga interface rises above the conduction edge at the positive Ge-As interface, and electrons cross over.

The transfer stops when the highest filled levels at the two interfaces line up. The remaining drop $V$ is then set by the gap and by how far the interface bands are filled. It rises with $L$ as more electrons cross, but it stays bounded: it cannot exceed the value reached when the full half electron has been transferred. The charge then left is $\sigma_{\rm res}\approx2\varepsilon_0\varepsilon V/L$, which tends to zero for thick layers. In that limit the Ge-As interface has taken back its half electron and the Ge-Ga interface its half hole. Both are neutral, with partly filled bands. In a calculation you would therefore find strong fields, metallic interfaces or both, and none of these cases gives a clean offset between two insulators.

### The offset is still not unique

A half-mixed plane removes the net charge but leaves a dipole, and the dipole depends on which plane is mixed. Compare two stacks with the same GaAs lattice:

$$
\begin{aligned}
\text{As-mixed:}&\quad \text{Ge}\;|\;\text{As}_{1/2}\text{Ge}_{1/2}\;|\;\text{Ga}\;|\;\text{As}\dots\\
\text{Ga-mixed:}&\quad \text{Ge}\;|\;\text{Ge}\;|\;\text{Ga}_{1/2}\text{Ge}_{1/2}\;|\;\text{As}\dots
\end{aligned}
$$

Going from the first to the second changes the mean core charge by $-e/2$ in the first listed plane after Ge and by $+e/2$ in the next. This is a dipole $ed/2$ per cell, pointing into GaAs. With linear screening it raises the electrostatic potential of GaAs relative to Ge by

$$
\Delta\phi=\frac{1}{\varepsilon_0\varepsilon A}\,\frac{ed}{2}
=\frac{1}{\varepsilon_0\varepsilon}\,\frac{2}{a^2}\,\frac{e}{2}\,\frac a4
=\frac{e}{4\varepsilon_0\varepsilon a}.
$$

For the same round inputs this is 0.53 V. A numerical solution of Poisson's equation with the equal-sharing plane charges gives steps of $-0.27$ V (As-mixed) and $+0.27$ V (Ga-mixed), whose difference agrees with the formula. The Ga-As polarity $t$ leaves the separate steps unchanged, but unequal charge transfer along Ge-As and Ge-Ga bonds shifts them. Each half-mixed interface has one bond of each kind per cell, so both steps shift by the same amount. The difference needs only the change of core charge and linear screening.

An electron has energy $-e\phi$, so the GaAs bands lie about 0.5 eV higher relative to Ge at the As-mixed interface than at the Ga-mixed one. If you define the valence offset as $E_v(\text{Ge})-E_v(\text{GaAs})$, it is smaller by that amount for the As-mixed interface. This estimate leaves out atomic relaxation and the difference between the two dielectric constants.

Spreading the mixing over two planes gives an intermediate case:

$$
\text{Ge}\;|\;\text{Ga}_{1/4}\text{Ge}_{3/4}\;|\;\text{As}_{3/4}\text{Ge}_{1/4}\;|\;\text{Ga}\;|\;\text{As}\dots
$$

With equal sharing the plane charges are $-\tfrac14,+\tfrac34,-1,+1,\dots$. Cutting at the first full Ga plane gives $-\tfrac14+\tfrac34-\tfrac12=0$, so this interface is also neutral. Its charges are the average of two sequences on the same planes: $0,+\tfrac12,-1,+1,\dots$ (As-mixed) and $-\tfrac12,+1,-1,+1,\dots$ (Ga-mixed). Poisson's equation with linear screening is linear, so within this one-dielectric model the offset lies midway between those of the two single-plane interfaces; beyond it, midway is an approximation.

For your superlattice, use the same kind of mixed plane at both ends of the GaAs. The two steps then match and no average field is left. With an As-mixed plane at one end and a Ga-mixed plane at the other, both interfaces are neutral, but their steps differ by about 0.5 V and periodicity forces a field into the layers. When you report an offset, state which plane was mixed. The full set of values is in the numerical output below.

## Values computed for the example and the checks

```
BOND COUNT, electrons beyond two per bond, per 1x1 cell
electrons in one Ge-Ge bond: 2.00
electrons in one Ga-As bond: 2.00
electrons in one Ge-As bond: 2.25
electrons in one Ge-Ga bond: 1.75
abrupt Ge-As interface: +0.500 electron
abrupt Ge-Ga interface: -0.500 electron
half Ge, half As plane: 0.000 electron
half Ge, half Ga plane: 0.000 electron
plane with x = 1/4 As: -0.250 electron
TIGHT-BINDING TEST, bonding bands filled
planes in periodic cell: 40
on-site energies s, p of Ge: -5.0, 0.0 eV
hoppings ss, sp, pp-sigma, pp-pi: -1.7, 1.8, 2.8, -0.8 eV
ionicity shift: 0.5 eV per unit valence
  Ga plane charge in bulk GaAs: -0.561 e per cell
  Ge-As interface charge: +0.5000 e per cell
  Ge-Ga interface charge: -0.5000 e per cell
  smallest sampled gap: 2.65 eV
ionicity shift: 1.0 eV per unit valence
  Ga plane charge in bulk GaAs: -0.140 e per cell
  Ge-As interface charge: +0.5000 e per cell
  Ge-Ga interface charge: -0.5000 e per cell
  smallest sampled gap: 2.50 eV
half-mixed Ge/As plane charge: +0.0000 e per cell
half-mixed Ge/Ga plane charge: -0.0000 e per cell
smallest sampled gap, mixed planes: 2.67 eV
virtual-atom plane, x = 1/4: -0.2500 e per cell
two Ge-As interfaces, states below gap: 160
valence electrons in that periodic cell: 322
electrons left over per 1x1 cell: 1.000
ELECTROSTATIC EXAMPLE
lattice constant: 5.65 angstrom
dielectric constant: 15
surface cell area: 15.96 angstrom^2
plane spacing: 1.4125 angstrom
interface charge density: 0.5019 C/m^2
same as number density: 3.133e+14 per cm^2
field in equal-thickness superlattice: 0.1889 V/angstrom
potential drop considered: 1.0 V
thickness giving that drop: 5.29 angstrom
thickness in plane spacings: 3.75
GaAs minus Ge potential, As-mixed: -0.2669 V
GaAs minus Ge potential, Ga-mixed: +0.2669 V
difference of the two steps: 0.5338 V
```
